# Why crystalline MgO favours Delta-1 electrons at normal incidence: a program that tests the result

```python
# Result under test: at normal incidence, states with lateral nodes decay faster
# in an MgO(001) barrier than the nodeless Delta-1 state.
#   flat barrier:     kappa^2 = 2m(U-E)/hbar^2 + G^2, with G = 0 only for Delta-1
#   crystal, Delta-5: cosh(kappa d) = 1 + eps/B,  B = 2(sigma + 3 pi)
#   crystal, Delta-1: (eps - p u)(eps - Eg + w u) + 4 V^2 u(u+2) = 0,
#                     u = cosh(kappa d) - 1, p = 4(sigma + pi), w = 8|Vss|
# eps: energy above the valence level at Gamma; Eg: gap at Gamma (the valence
# maximum lies slightly higher, off Gamma); d: layer spacing; V: Mg s - O p
# hopping; Vss: Mg-Mg s hopping; sigma, pi: O-O p hoppings. Energies eV, lengths nm.
# The hoppings are illustrative, not fitted to MgO. LDA complex bands of MgO give a
# Delta-5 kappa near 9 1/nm and an attenuation ratio of about 1e-8 to 1e-11 for this
# thickness, orders of magnitude larger than the ratio in this model.
import itertools
import numpy as np
import scipy.linalg as sl
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy import constants as const

hb2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
a = 0.421
d = a / 2
cell = a / np.sqrt(2)
g = 2 * np.pi / cell
base = dict(Eg=7.8, V=1.5, ss=-0.25, sig=0.6, pi=-0.1,
            mgp=False, Eq=16.0, sigq=1.2, piq=-0.3)
eps_f = 4.0
layers = 10
t = layers * d
gamma = 1.0


def layer_matrices(par, kx=0.0, ky=0.0):
    """In-layer block and hopping to the next layer, summed bond by bond.
    Orbitals: Mg s, O px py pz, and optionally Mg px py pz."""
    h0 = np.zeros((7, 7), complex)
    h1 = np.zeros((7, 7), complex)
    for R in itertools.product((-1, 0, 1), repeat=3):
        r2 = sum(c * c for c in R)
        if r2 not in (1, 2) or R[2] < 0:
            continue
        l = np.array(R) / np.sqrt(r2)
        M = np.zeros((7, 7))
        if r2 == 1:
            M[0, 1:4] = par['V'] * l
            M[1:4, 0] = -par['V'] * l
            pp = np.outer(l, l) * (par['sigq'] - par['piq']) + np.eye(3) * par['piq']
            M[1:4, 4:7] = pp
            M[4:7, 1:4] = pp
        else:
            M[0, 0] = par['ss']
            M[1:4, 1:4] = (np.outer(l, l) * (par['sig'] - par['pi'])
                           + np.eye(3) * par['pi'])
        target = h1 if R[2] == 1 else h0
        target += M * np.exp(1j * d * (kx * R[0] + ky * R[1]))
    e_o = -(4 * par['sig'] + 8 * par['pi'])      # puts the valence level at Gamma at zero
    if par['mgp']:
        e_o += (2 * par['sigq'] + 4 * par['piq'])**2 / par['Eq']
    e_s = par['Eg'] - 12 * par['ss']
    h0 += np.diag([e_s] + [e_o] * 3 + [par['Eq']] * 3)
    n = 7 if par['mgp'] else 4
    return h0[:n, :n], h1[:n, :n]


def evanescent(eps, par, kx=0.0):
    """All decay constants and the share of px, py character of each state."""
    h0, h1 = layer_matrices(par, kx)
    n = len(h0)
    one, zero = np.eye(n), np.zeros((n, n))
    A = np.block([[zero, one], [-h1.conj().T, -(h0 - eps * one)]])
    B = np.block([[one, zero], [zero, h1]])
    lam, vec = sl.eig(A, B)
    keep = np.isfinite(lam)
    lam, vec = lam[keep], vec[:n, keep]
    keep = (abs(lam) < 1 - 1e-9) & (abs(lam) > 1e-12)
    lam, vec = lam[keep], vec[:, keep]
    weight = abs(vec)**2 / np.sum(abs(vec)**2, axis=0)
    lateral = weight[1] + weight[2]
    if n == 7:
        lateral = lateral + weight[4] + weight[5]
    return -np.log(abs(lam)) / d, lateral


def slowest(eps, par):
    kap, lateral = evanescent(eps, par)
    return kap[lateral < 0.5].min(), kap[lateral > 0.5].min()


def formula_delta5(eps, par):
    return np.arccosh(1 + eps / (2 * (par['sig'] + 3 * par['pi']))) / d


def formula_delta1(eps, par):
    p, w = 4 * (par['sig'] + par['pi']), 8 * abs(par['ss'])
    v4, eg = 4 * par['V']**2, par['Eg']
    roots = np.roots([v4 - p * w, eps * w + p * (eg - eps) + 2 * v4,
                      -eps * (eg - eps)])
    u = min(r.real for r in roots if abs(r.imag) < 1e-10 and r.real > 0)
    return np.arccosh(1 + u) / d, u


def slab_transmission(n_layers, par, kx=0.0):
    """Orbital-resolved transmission of a slab with broad-band model leads."""
    h0, h1 = layer_matrices(par, kx)
    one = np.eye(len(h0))
    lead = -0.5j * gamma * one
    surf = np.linalg.inv(eps_f * one - h0 - lead)
    through = surf
    for n in range(2, n_layers + 1):
        block = eps_f * one - h0 - h1.conj().T @ surf @ h1
        if n == n_layers:
            block = block - lead
        surf = np.linalg.inv(block)
        through = through @ h1 @ surf
    return gamma**2 * abs(through)**2


# --- flat barrier: decay of even and odd lateral sources ---
height = base['Eg'] - eps_f
nx, nz, dz = 24, 120, 0.01
hx = cell / nx
lx = sp.lil_matrix(sp.diags([-1, 2, -1], [-1, 0, 1], shape=(nx, nx)))
lx[0, nx - 1] = lx[nx - 1, 0] = -1
lz = sp.diags([-1, 2, -1], [-1, 0, 1], shape=(nz, nz))
op = (hb2m * (sp.kron(lz, sp.eye(nx)) / dz**2 + sp.kron(sp.eye(nz), lx) / hx**2)
      + height * sp.eye(nx * nz)).tocsc()
phase = 2 * np.pi * np.arange(nx) / nx
measured = []
for shape in (1 + 0.5 * np.cos(phase), np.sin(phase)):
    source = np.zeros(nx * nz)
    source[:nx] = shape
    psi = spsolve(op, source).reshape(nz, nx)
    norm = np.linalg.norm(psi, axis=1)
    measured.append(np.log(norm[50] / norm[60]) / (10 * dz))
flat0 = np.sqrt(height / hb2m)
flat1 = np.sqrt(flat0**2 + g**2)
flat2 = np.sqrt(flat0**2 + 2 * g**2)
# tolerance: second-order grid error of the finite differences
assert abs(measured[0] / flat0 - 1) < 0.01
assert abs(measured[1] / flat1 - 1) < 0.01

# --- lateral levels by symmetry, flat and modulated potentials ---
N = 20
ii, jj = [m.ravel() for m in np.meshgrid(range(N), range(N), indexing='ij')]
ring = 2 * np.eye(N) - np.roll(np.eye(N), 1, 0) - np.roll(np.eye(N), -1, 0)
kin = hb2m / (cell / N)**2 * (np.kron(ring, np.eye(N)) + np.kron(np.eye(N), ring))
ops = []
for s1, s2 in itertools.product((1, -1), repeat=2):
    ops += [np.array([[s1, 0], [0, s2]]), np.array([[0, s1], [s2, 0]])]
projectors = {}
for name in ('D1', 'D5', 'D2', "D2'"):
    P = np.zeros((N * N, N * N))
    for M in ops:
        det = M[0, 0] * M[1, 1] - M[0, 1] * M[1, 0]
        straight = 1 if M[0, 0] != 0 else -1
        chi = {'D1': 1, 'D5': 2 * (M[0, 0] + M[1, 1]), 'D2': straight,
               "D2'": straight * det}[name]
        ti = (M[0, 0] * ii + M[0, 1] * jj) % N
        tj = (M[1, 0] * ii + M[1, 1] * jj) % N
        np.add.at(P, (ti * N + tj, ii * N + jj), chi / 8)
    assert np.allclose(P @ P, P)
    projectors[name] = P


def lateral_levels(pot):
    out = {}
    for name, P in projectors.items():
        H = kin + np.diag(pot) + 1e4 * (np.eye(N * N) - P)
        out[name] = sl.eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]
    return out


e_g = hb2m * g**2
free = lateral_levels(np.zeros(N * N))
assert abs(free['D1']) < 1e-6
for name, factor in (('D5', 1), ('D2', 1), ("D2'", 2)):
    assert abs(free[name] / (factor * e_g) - 1) < 0.01   # grid error
rng = np.random.default_rng(3)
tx, ty = 2 * np.pi * ii / N, 2 * np.pi * jj / N
for trial in range(5):
    pot = np.zeros(N * N)
    for n, m in ((1, 0), (1, 1), (2, 0), (2, 1)):
        pot += 10 * rng.normal() * (np.cos(n * tx) * np.cos(m * ty)
                                    + np.cos(m * tx) * np.cos(n * ty))
    lev = lateral_levels(pot)
    assert lev['D1'] < min(lev['D5'], lev['D2'], lev["D2'"])

# --- crystal: bond-by-bond complex bands against the formulas ---
h0, h1 = layer_matrices(base)
assert max(abs(h0[0, 1]), abs(h1[0, 1]), abs(h1[1, 0])) < 1e-12
assert abs(h1[0, 3]) > 1
table = []
for eps in np.linspace(0.3, 7.5, 25):
    k1, k5 = slowest(eps, base)
    f1, u1 = formula_delta1(eps, base)
    assert abs(k1 - f1) < 1e-5 and abs(k5 - formula_delta5(eps, base)) < 1e-5
    p, w = 4 * (base['sig'] + base['pi']), 8 * abs(base['ss'])
    assert u1 < min(eps / p, (base['Eg'] - eps) / w) and k1 < k5
for eps in (1.0, 2.0, 3.0, 5.0, 6.0, 7.0):
    table.append((eps,) + slowest(eps, base))
kap1, kap5 = slowest(eps_f, base)
no_coupling = slowest(eps_f, dict(base, V=0.0))[0]
assert kap1 < no_coupling < kap5
reverse = dict(base, V=0.2, sig=0.1, pi=0.3)
rev1, rev5 = slowest(0.5, reverse)
assert rev1 > rev5            # the order is not fixed by symmetry alone

# --- conduction mass from band curvature ---
x = 0.02
hk = h0 + h1 * np.exp(1j * x) + h1.conj().T * np.exp(-1j * x)
curv_num = (np.linalg.eigvalsh(hk)[-1] - base['Eg']) / x**2
curv = 4 * abs(base['ss']) + 4 * base['V']**2 / base['Eg']
assert abs(curv_num / curv - 1) < 0.01
mass = hb2m / (d**2 * curv)

# --- slab transmission: decay per layer, and off-normal leakage ---
T10, T11 = slab_transmission(layers, base), slab_transmission(layers + 1, base)


def sum1(T):
    return T[np.ix_([0, 3], [0, 3])].sum()


assert abs(np.log(sum1(T10) / sum1(T11)) / (2 * d) - kap1) < 1e-3
assert abs(np.log(T10[1, 1] / T11[1, 1]) / (2 * d) - kap5) < 1e-3
k_small = 0.2
alpha = (evanescent(eps_f, base, k_small)[0].min() - kap1) / k_small**2
assert alpha > 0
k_rms = 1 / np.sqrt(2 * alpha * t)
leak = slab_transmission(layers, base, k_rms)[1, 1] / sum1(T10)
normal = T10[1, 1] / sum1(T10)
power = np.log2(slab_transmission(layers, base, 0.1)[1, 1]
                / slab_transmission(layers, base, 0.05)[1, 1])
assert abs(power - 4) < 0.1 and leak > 1e3 * normal

# --- other neglected effects ---
q1, q5 = slowest(eps_f, dict(base, mgp=True))
assert q1 < q5
bias = 0.5
field = bias / t * 10                    # V/nm to MV/cm
breakdown = 10.0                         # rough input
mean1 = quad(lambda e: formula_delta1(e, base)[0], eps_f, eps_f + bias)[0] / bias
mean5 = quad(lambda e: formula_delta5(e, base), eps_f, eps_f + bias)[0] / bias
kT = const.k * 300 / const.e
therm1 = 2 * t * (formula_delta1(eps_f + kT, base)[0] - kap1)
therm5 = 2 * t * (formula_delta5(eps_f + kT, base) - kap5)

print(f"MgO lattice constant a = {a:.3f} nm, layer spacing d = {d:.4f} nm")
print(f"layers = {layers}, thickness t = {t:.3f} nm")
print(f"gap Eg = {base['Eg']:.1f} eV, Fermi level eps = {eps_f:.1f} eV")
print(f"V = {base['V']:.2f} eV, Vss = {base['ss']:.2f} eV")
print(f"sigma = {base['sig']:.2f} eV, pi = {base['pi']:.2f} eV")
print(f"p = {p:.2f} eV, w = {w:.2f} eV, B = {2*(base['sig']+3*base['pi']):.2f} eV")
print(f"conduction mass = {mass:.3f} electron masses")
print(f"lateral cell = {cell:.4f} nm, g = {g:.2f} 1/nm")
print(f"lateral kinetic energy of g = {e_g:.2f} eV")
print(f"flat barrier height U-E = {height:.2f} eV")
print(f"flat barrier kappa, Delta-1 = {flat0:.2f} 1/nm")
print(f"flat barrier kappa, Delta-5 and Delta-2 = {flat1:.2f} 1/nm")
print(f"flat barrier kappa, Delta-2' = {flat2:.2f} 1/nm")
print(f"grid kappa, even source = {measured[0]:.2f} 1/nm")
print(f"grid kappa, odd source = {measured[1]:.2f} 1/nm")
print(f"crystal u, Delta-1 = {formula_delta1(eps_f, base)[1]:.4f}")
print(f"crystal u, Delta-5 = {np.cosh(kap5*d)-1:.4f}")
print(f"crystal kappa, Delta-1 = {kap1:.3f} 1/nm")
print(f"crystal kappa, Delta-5 = {kap5:.3f} 1/nm")
print(f"Delta-1 kappa with V = 0: {no_coupling:.3f} 1/nm")
print(f"exp(-2 kappa t), Delta-1 = {np.exp(-2*kap1*t):.2e}")
print(f"exp(-2 kappa t), Delta-5 = {np.exp(-2*kap5*t):.2e}")
print(f"illustrative-model attenuation ratio Delta-5/Delta-1 = {np.exp(-2*(kap5-kap1)*t):.2e}")
for eps, k1, k5 in table:
    print(f"eps = {eps:.1f} eV: kappa1 = {k1:.2f}, kappa5 = {k5:.2f} 1/nm")
print("reversed case: V = 0.2, sigma = 0.1, pi = 0.3, eps = 0.5 eV")
print(f"reversed case: kappa1 = {rev1:.2f}, kappa5 = {rev5:.2f} 1/nm")
print(f"lead broadening = {gamma:.1f} eV")
print(f"slab transmission, Delta-1 = {sum1(T10):.2e}")
print(f"slab transmission, Delta-5 (px) = {T10[1, 1]:.2e}")
print(f"slab ratio px/Delta-1, normal incidence = {normal:.2e}")
print(f"kappa rise with kx: alpha = {alpha:.4f} nm")
print(f"rms lateral wavenumber from quadratic attenuation alone = {k_rms:.2f} 1/nm")
print(f"px at rms kx / Delta-1 at normal incidence = {leak:.2e}")
print(f"power of kx in px transmission = {power:.2f}")
print(f"Mg p inputs: level {base['Eq']:.1f}, sigma' {base['sigq']:.1f}, "
      f"pi' {base['piq']:.1f} eV")
print(f"with Mg p: kappa1 = {q1:.2f}, kappa5 = {q5:.2f} 1/nm")
print(f"bias = {bias:.1f} V, field = {field:.2f} MV/cm")
print(f"field / rough breakdown field of {breakdown:.0f} MV/cm = {field/breakdown:.2f}")
print(f"bias change of 2 kappa t, Delta-1 = {2*t*(mean1-kap1):+.3f}")
print(f"bias change of 2 kappa t, Delta-5 = {2*t*(mean5-kap5):+.3f}")
print(f"kT at 300 K = {kT:.4f} eV")
print(f"change of 2 kappa t over kT, Delta-1 = {therm1:+.4f}")
print(f"change of 2 kappa t over kT, Delta-5 = {therm5:+.4f}")
print("all good")
```

Printed output:

```
MgO lattice constant a = 0.421 nm, layer spacing d = 0.2105 nm
layers = 10, thickness t = 2.105 nm
gap Eg = 7.8 eV, Fermi level eps = 4.0 eV
V = 1.50 eV, Vss = -0.25 eV
sigma = 0.60 eV, pi = -0.10 eV
p = 2.00 eV, w = 2.00 eV, B = 0.60 eV
conduction mass = 0.399 electron masses
lateral cell = 0.2977 nm, g = 21.11 1/nm
lateral kinetic energy of g = 16.97 eV
flat barrier height U-E = 3.80 eV
flat barrier kappa, Delta-1 = 9.99 1/nm
flat barrier kappa, Delta-5 and Delta-2 = 23.35 1/nm
flat barrier kappa, Delta-2' = 31.48 1/nm
grid kappa, even source = 9.98 1/nm
grid kappa, odd source = 23.24 1/nm
crystal u, Delta-1 = 0.4254
crystal u, Delta-5 = 6.6667
crystal kappa, Delta-1 = 4.240 1/nm
crystal kappa, Delta-5 = 12.949 1/nm
Delta-1 kappa with V = 0: 8.203 1/nm
exp(-2 kappa t), Delta-1 = 1.77e-08
exp(-2 kappa t), Delta-5 = 2.11e-24
illustrative-model attenuation ratio Delta-5/Delta-1 = 1.19e-16
eps = 1.0 eV: kappa1 = 2.93, kappa5 = 7.78 1/nm
eps = 2.0 eV: kappa1 = 3.76, kappa5 = 10.19 1/nm
eps = 3.0 eV: kappa1 = 4.14, kappa5 = 11.77 1/nm
eps = 5.0 eV: kappa1 = 4.09, kappa5 = 13.89 1/nm
eps = 6.0 eV: kappa1 = 3.64, kappa5 = 14.67 1/nm
eps = 7.0 eV: kappa1 = 2.67, kappa5 = 15.35 1/nm
reversed case: V = 0.2, sigma = 0.1, pi = 0.3, eps = 0.5 eV
reversed case: kappa1 = 3.61, kappa5 = 3.29 1/nm
lead broadening = 1.0 eV
slab transmission, Delta-1 = 2.98e-09
slab transmission, Delta-5 (px) = 2.27e-23
slab ratio px/Delta-1, normal incidence = 7.61e-15
kappa rise with kx: alpha = 0.1173 nm
rms lateral wavenumber from quadratic attenuation alone = 1.42 1/nm
px at rms kx / Delta-1 at normal incidence = 1.57e-03
power of kx in px transmission = 4.00
Mg p inputs: level 16.0, sigma' 1.2, pi' -0.3 eV
with Mg p: kappa1 = 4.36, kappa5 = 14.17 1/nm
bias = 0.5 V, field = 2.38 MV/cm
field / rough breakdown field of 10 MV/cm = 0.24
bias change of 2 kappa t, Delta-1 = -0.070
bias change of 2 kappa t, Delta-5 = +1.058
kT at 300 K = 0.0259 eV
change of 2 kappa t over kT, Delta-1 = -0.0030
change of 2 kappa t over kT, Delta-5 = +0.1130
all good
```
